**Tilt, Néel vector and weak moment during polarization reversal in model BiFeO$_3$**

The program tests $\mathbf M=-\sin\eta\,\hat{\mathbf R}\times\hat{\mathbf L}$, where $\mathbf M$ is the weak moment, $\mathbf R$ the antiphase oxygen tilt, $\mathbf L$ the Néel vector and $\eta$ the canting angle. It sums Dzyaloshinskii–Moriya vectors over explicit lattice bonds and minimizes the spin energy for both signs of tilt and polarization. It asserts that reversing the polar displacement leaves $\mathbf M$ unchanged, while reversing $\mathbf R$ at fixed $\mathbf L$ reverses it. Energy curvatures test the smooth-following condition $C>2K$, where $C$ couples tilt to polarization and $K$ is the cubic tilt anisotropy. Overdamped integration then follows $\mathbf R$ and $\mathbf L$ along direct, two-step and three-step paths. The output shows an unchanged moment after direct reversal, a reversed moment after strongly coupled two-step switching, and an unchanged moment when the coupling is weak. The path integration leaves out the in-plane anisotropy. Under that condition the result depends on the initial direction of $\mathbf L$, and three 71° turns rotate the example's moment by 120°. If the model's 0.01 meV in-plane anisotropy acts and $\mathbf L$ has time to relax, the three-turn route reverses the moment instead.

## Numerical verification

```python
# RESULT UNDER TEST: in homogeneous G-type BiFeO3 the weak moment is
# M = -sin(eta) Rhat x Lhat, independent of the sign of polarization P.
# Direct P reversal can keep the oxygen tilt R, while a 71 + 109 degree
# path can carry R to -R and reverse M when L stays on the path normal.
# R: antiphase tilt; L: Neel vector; eta: canting angle; J: exchange;
# lam: Dzyaloshinskii-Moriya energy per radian of bond bending;
# K: cubic tilt anisotropy; C: alignment coupling between P and R.
# Model energies are in meV; lattice displacements are in lattice constants.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, brentq
from scipy.spatial.transform import Rotation


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v)


# Rough film parameters and chosen model parameters
lattice_nm = 0.396
tilt_deg = 14.0
J = 4.5
lam = 0.4
spin = 2.5
moment_muB = 5.0
polar_shift_nm = 0.025
inplane_anis = 0.01
K = 40.0
C_strong = 120.0
C_weak = 24.0
W_soft = 300.0
polarization_uC = 90.0
field_MV = 0.3
breakdown_MV = 1.5
cycloid_nm = 62.0
temperature = 300.0
neel_K = 640.0
domain_nm = 100.0
tilt = np.deg2rad(tilt_deg)
meV = 1e-3 * const.e
kT = const.k * temperature / meV
cell_m3 = (lattice_nm * 1e-9)**3
muB = const.physical_constants["Bohr magneton"][0]

n0 = unit([1, 1, 1])
n1 = unit([-1, 1, 1])
n2 = -n0
normal = unit([0, 1, -1])
diagonal = unit([0, 1, 1])


# Explicit lattice bonds: oxygen positions determine every DM vector
def lattice_bonds(R, w):
    signs, vectors = [], []
    for site in itertools.product(range(2), repeat=3):
        sign = (-1)**sum(site)
        for n in np.eye(3):
            u = sign * np.cross(R, n / 2) + w
            u_neighbor = -sign * np.cross(R, -n / 2) + w
            assert np.allclose(u, u_neighbor)
            signs.append(sign)
            vectors.append(2 * lam * np.cross(n, u))
    return np.array(signs), np.array(vectors)


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def canted_state(R, w, L_start):
    signs, D = lattice_bonds(R, w)

    def energy(x):
        m1, m2 = direction(*x[:2]), direction(*x[2:])
        bond_dm = signs * (D @ np.cross(m1, m2))
        exchange_dm = spin**2 * (3 * J * (m1 @ m2 + 1) + bond_dm.sum() / 8)
        anis = inplane_anis * ((m1 @ normal)**2 + (m2 @ normal)**2) / 2
        return exchange_dm - anis

    start = []
    for m in (unit(L_start), -unit(L_start)):
        start += [np.arccos(m[2]), np.arctan2(m[1], m[0])]
    fit = minimize(energy, start, method="BFGS", options={"gtol": 1e-6})
    m1, m2 = direction(*fit.x[:2]), direction(*fit.x[2:])
    return (m1 + m2) / 2, (m1 - m2) / 2


w0 = polar_shift_nm / lattice_nm * n0
signs, D_tilt = lattice_bonds(tilt * n0, np.zeros(3))
net_tilt = (signs[:, None] * D_tilt).sum(axis=0) / 8
assert np.allclose(net_tilt, 2 * lam * tilt * n0)
signs, D_polar = lattice_bonds(np.zeros(3), w0)
net_polar = (signs[:, None] * D_polar).sum(axis=0) / 8
polar_bond = np.linalg.norm(D_polar, axis=1).max()
assert polar_bond > 0.01 and np.linalg.norm(net_polar) < 1e-12
eta = 0.5 * np.arctan(2 * lam * tilt / (3 * J))
states = {}
for r_sign, p_sign in itertools.product([1, -1], repeat=2):
    M, L = canted_state(r_sign * tilt * n0, p_sign * w0, normal)
    predicted = -np.sin(eta) * np.cross(r_sign * n0, unit(L))
    assert np.linalg.norm(M - predicted) < 2e-3 * np.sin(eta)
    states[r_sign, p_sign] = M
M0 = states[1, 1]
assert np.linalg.norm(states[1, -1] - M0) < 5e-3 * np.linalg.norm(M0)
assert np.linalg.norm(states[-1, 1] + M0) < 5e-3 * np.linalg.norm(M0)


# Symbolic derivatives and direct energy curvatures test smooth following
th, ep = sp.symbols("theta epsilon", real=True)
vec = sp.Matrix([sp.cos(th), sp.sin(th) / sp.sqrt(2),
                 sp.sin(th) / sp.sqrt(2)])
side = sp.Matrix([0, 1 / sp.sqrt(2), -1 / sp.sqrt(2)])
A = sum(x**4 for x in vec)
A1_symbol, A2_symbol = sp.diff(A, th), sp.diff(A, th, 2)
moved = sp.cos(ep) * vec + sp.sin(ep) * side
out_symbol = sp.diff(sum(x**4 for x in moved), ep, 2).subs(ep, 0) / 2
A1_f = sp.lambdify(th, A1_symbol, "numpy")
A2_f = sp.lambdify(th, A2_symbol, "numpy")
out_f = sp.lambdify(th, out_symbol, "numpy")
grid = np.linspace(0, 2 * np.pi, 721)
u = np.cos(2 * grid)
A1 = -0.5 * np.sin(2 * grid) - 0.75 * np.sin(4 * grid)
assert np.allclose(A1_f(grid), A1)
assert np.allclose(out_f(grid), (3 + u) * (1 - 3 * u) / 4)
margin = 6 * (1 - u**3) + 27 * u**2 * (1 - u**2)
assert np.allclose(16 - 4 * A1_f(grid)**2 - A2_f(grid)**2, margin)
out_bound = 1 - A2_f(grid) / 4 + out_f(grid)
assert np.allclose(out_bound, (1 - u) * (4 - 3 * u) / 4)


def on_circle(theta):
    return np.cos(theta) * np.array([1., 0., 0.]) + np.sin(theta) * diagonal


def tilt_energy(r, p, coupling):
    return np.sum(r**4) - coupling * (p @ r)**2


def curvature(theta, coupling):
    slope = -0.5 * np.sin(2 * theta) - 0.75 * np.sin(4 * theta)
    p = on_circle(theta + 0.5 * np.arcsin(slope / coupling))
    r = on_circle(theta)
    tangent = -np.sin(theta) * np.array([1., 0., 0.])
    tangent = tangent + np.cos(theta) * diagonal
    h = 1e-3
    curves = []
    for e in (tangent, normal):
        plus = tilt_energy(np.cos(h) * r + np.sin(h) * e, p, coupling)
        minus = tilt_energy(np.cos(h) * r - np.sin(h) * e, p, coupling)
        assert abs(plus - minus) / (2 * h) < 2e-5
        curves.append((plus + minus - 2 * tilt_energy(r, p, coupling)) / h**2)
    return curves


curves_above = np.array([curvature(x, 2.02) for x in grid])
assert curves_above.min() > 0
assert max(curvature(np.pi, 1.98)) < 0
low_leg = np.linspace(np.arccos(1 / np.sqrt(3)), np.pi / 2, 10001)
high_leg = np.linspace(0, np.arccos(1 / np.sqrt(3)), 10001)
resist_71 = K * np.max(np.abs(A1_f(low_leg)))
resist_109 = K * np.max(np.abs(A1_f(high_leg)))


# Overdamped tilt and Neel-vector motion along prescribed polarization paths
def arc(start, end, steps=7000):
    angle = np.arccos(np.clip(start @ end, -1, 1))
    s = np.linspace(0, 1, steps)[:, None]
    return (np.sin((1 - s) * angle) * start +
            np.sin(s * angle) * end) / np.sin(angle)


def route(points):
    parts = []
    for start, end in zip(points[:-1], points[1:]):
        parts += [arc(start, end), np.repeat(end[None, :], 2000, axis=0)]
    return np.concatenate(parts)


start_angles = np.deg2rad([0., 35., 90.])
L_initial = np.array([np.cos(x) * normal +
                      np.sin(x) * np.cross(n0, normal) for x in start_angles])


def follow(path, coupling, softness=None):
    c = coupling / K
    r = unit(n0 + 1e-3 * normal)
    L = L_initial.copy()
    lengths = []
    dt = 0.05 if softness is None else 0.01
    for p in path:
        force = -4 * r**3 + 2 * c * (p @ r) * p
        if softness is None:
            force -= (force @ r) * r
            r = r + dt * force
            r /= np.sqrt(r @ r)
            rh = r
        else:
            force -= 4 * softness / K * (r @ r - 1) * r
            r = r + dt * force
            length = np.sqrt(r @ r)
            rh = r / length
            lengths.append(length)
        L -= 0.5 * (L @ rh)[:, None] * rh
        L /= np.sqrt(np.sum(L * L, axis=1))[:, None]
    return r, L, np.array(lengths)


direct_path = np.linspace(1, -1, 10000)[:, None] * n0
two_path = route([n0, n1, n2])
R_direct, L_direct, _ = follow(direct_path, C_strong)
R_two, L_two, _ = follow(two_path, C_strong)
R_weak, L_weak, _ = follow(two_path, C_weak)
assert R_direct @ n0 > 0.9999
assert R_two @ n0 < -0.9999
assert R_weak @ n0 > 0.999
M_direct, _ = canted_state(tilt * R_direct, -w0, L_direct[0])
M_two, _ = canted_state(tilt * R_two, -w0, L_two[0])
M_weak, _ = canted_state(tilt * R_weak, -w0, L_weak[0])
size = np.linalg.norm(M0)
assert np.linalg.norm(M_direct - M0) < 0.01 * size
assert np.linalg.norm(M_two + M0) < 0.01 * size
assert np.linalg.norm(M_weak - M0) < 0.01 * size
moment_start = -np.cross(n0, L_initial)
moment_end = -np.cross(R_two, L_two)
half_turn = 2 * np.outer(normal, normal) - np.eye(3)
assert np.allclose(moment_end, moment_start @ half_turn.T, atol=5e-3)
overlaps = np.sum(moment_start * moment_end, axis=1)
assert np.allclose(overlaps, -np.cos(2 * start_angles), atol=5e-3)

# Without in-plane anisotropy, a different route gives a different half-turn axis
three_points = [n0, n1, unit([-1, -1, 1]), n2]
R_three, L_three, _ = follow(route(three_points), C_strong)
transport = np.eye(3)
for start, end in zip(three_points[:-1], three_points[1:]):
    angle = np.arccos(start @ end)
    turn = Rotation.from_rotvec(angle * unit(np.cross(start, end))).as_matrix()
    transport = turn @ transport
assert np.allclose(L_three, L_initial @ transport.T, atol=6e-3)
assert np.allclose(transport @ transport, np.eye(3), atol=1e-12)
assert abs(np.trace(transport) + 1) < 1e-12
three_moment = -np.cross(R_three, L_three[0])
three_angle = np.rad2deg(np.arccos(np.clip(
    unit(three_moment) @ moment_start[0], -1, 1)))

# Soft tilt length: same path, without a fixed-length constraint
R_soft, L_soft, lengths = follow(two_path, C_strong, W_soft)
assert unit(R_soft) @ n0 < -0.999
assert np.allclose(L_soft[0], normal, atol=5e-3)
settled_lengths = lengths[1000:]
length_change = 100 * (1 - settled_lengths.min() / settled_lengths.max())

# Cycloid walls: wall energy found by minimizing its discretized profile.
# Excluding these walls gives homogeneous order only if L is also pinned
# strongly enough within the easy plane.
x = np.linspace(-10, 10, 201)
h = x[1] - x[0]


def wall(inner):
    angle = np.concatenate([[0], inner, [np.pi]])
    difference = np.diff(angle)
    energy = np.sum(difference**2) / h + h * np.sum(np.sin(angle)**2)
    gradient = 2 * (difference[:-1] - difference[1:]) / h
    gradient += h * np.sin(2 * inner)
    return energy, gradient


wall_start = 2 * np.arctan(np.exp(0.7 * x[1:-1]))
wall_fit = minimize(wall, wall_start, jac=True, method="L-BFGS-B",
                    options={"maxiter": 2000, "ftol": 1e-13, "gtol": 1e-7})
q_nm = 2 * np.pi / cycloid_nm
exchange_stiffness = J * spin**2 * lattice_nm**2 / 2
bond_angles = q_nm * lattice_nm * normal
spiral_cost = J * spin**2 * np.sum(1 - np.cos(bond_angles))
assert np.isclose(spiral_cost, exchange_stiffness * q_nm**2, rtol=1e-3)
K_cycloid = np.pi**2 / 4 * exchange_stiffness * q_nm**2
wall_energy = wall_fit.fun * np.sqrt(exchange_stiffness * K_cycloid)
dm_gain = 2 * np.pi * exchange_stiffness * q_nm
assert np.isclose(wall_energy, dm_gain, rtol=3e-3)


# Mean-field thermal reduction and other neglected scales
def brillouin(y):
    a, b = (2 * spin + 1) / (2 * spin), 1 / (2 * spin)
    return a / np.tanh(a * y) - b / np.tanh(b * y)


thermal_m = brentq(lambda m: m - brillouin(
    3 * spin / (spin + 1) * m * neel_K / temperature), 0.05, 0.9999)
domain_sites = (domain_nm / lattice_nm)**3
neel_barrier_kT = domain_sites * inplane_anis / kT
P_SI = polarization_uC * 1e-2
E_vector = np.array([0., 0., -field_MV * 1e8])
work_71 = P_SI * (n1 - n0) @ E_vector * cell_m3 / meV
work_109 = P_SI * (n2 - n1) @ E_vector * cell_m3 / meV
tilt_barrier = K * (np.sum(np.array([1., 0., 0.])**4) - np.sum(n0**4))
M_kA = moment_muB * size * muB / cell_m3 / 1000


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}")


def show_vector(label, vector):
    values = moment_muB * vector
    values = np.where(np.abs(values) < 5e-6, 0, values)
    print(label + ": " + " ".join(f"{v:.5f}" for v in values) + " muB/Fe")


show("Lattice constant (rough)", lattice_nm, "nm")
show("Oxygen tilt (rough)", tilt_deg, "deg")
show("Exchange J (rough)", J, "meV")
show("DM coefficient lambda (chosen)", lam, "meV/rad")
show("Spin S", spin, "dimensionless")
show("Fe sublattice moment", moment_muB, "muB")
show("Polar oxygen shift (rough)", polar_shift_nm, "nm")
show("In-plane anisotropy (chosen)", inplane_anis, "meV/Fe")
show("Tilt anisotropy K (chosen)", K, "meV/cell")
show("Strong coupling C (chosen)", C_strong, "meV/cell")
show("Weak coupling C (chosen)", C_weak, "meV/cell")
show("First polarization turn", np.rad2deg(np.arccos(n0 @ n1)), "deg")
show("Second polarization turn", np.rad2deg(np.arccos(n1 @ n2)), "deg")
show("Net tilt DM coefficient per Fe", np.linalg.norm(net_tilt), "meV")
show("Largest polar DM coefficient per bond", polar_bond, "meV")
print(f"Net polar DM coefficient per Fe: {np.linalg.norm(net_polar):.6f} meV")
show("Canting angle", np.rad2deg(eta), "deg")
show("Weak moment", moment_muB * size, "muB/Fe")
show("Weak magnetization", M_kA, "kA/m")
show_vector("Initial M (x y z)", M0)
show_vector("After direct reversal M (x y z)", M_direct)
show_vector("After two-step reversal M (x y z)", M_two)
show_vector("After weakly coupled two-step path M (x y z)", M_weak)
show("Direct final R dot initial R", R_direct @ n0, "dimensionless")
show("Two-step final R dot initial R", R_two @ n0, "dimensionless")
show("Weak-coupling final R dot initial R", R_weak @ n0, "dimensionless")
show("Smooth-following threshold C", 2 * K, "meV/cell")
show("Peak tilt resistance, 71-degree turn", resist_71, "meV/rad")
show("Peak tilt resistance, 109-degree turn", resist_109, "meV/rad")
for angle, overlap in zip(start_angles, overlaps):
    print(f"Moment overlap for initial L at {np.rad2deg(angle):.0f} deg: "
          f"{overlap:.4f} dimensionless")
show("Moment turn for three 71-degree steps, no in-plane anisotropy", three_angle, "deg")
show("Soft-length energy W (chosen)", W_soft, "meV/cell")
show("Tilt-length variation on soft path", length_change, "percent")
show("Temperature of use", temperature, "K")
show("Neel temperature (rough)", neel_K, "K")
show("Mean-field sublattice moment fraction", thermal_m, "dimensionless")
show("Thermally reduced weak moment", moment_muB * size * thermal_m, "muB/Fe")
show("Thermal energy", kT, "meV")
show("Cycloid period (rough)", cycloid_nm, "nm")
show("Anisotropy needed to exclude cycloid walls", K_cycloid, "meV/Fe")
show("Domain cube edge (chosen)", domain_nm, "nm")
show("Uniform Neel barrier over thermal energy", neel_barrier_kT, "dimensionless")
show("Polarization (rough)", polarization_uC, "uC/cm2")
show("Vertical field (chosen)", field_MV, "MV/cm")
print(f"Net field work in first step: {abs(work_71):.4f} meV/cell")
show("Field work in second step", work_109, "meV/cell")
show("Uniform tilt anisotropy barrier on two-step path", tilt_barrier, "meV/cell")
show("Breakdown field (rough)", breakdown_MV, "MV/cm")
show("Applied field over breakdown field", field_MV / breakdown_MV, "dimensionless")
print("verified")
```

Printed output:

```
Lattice constant (rough): 0.396 nm
Oxygen tilt (rough): 14 deg
Exchange J (rough): 4.5 meV
DM coefficient lambda (chosen): 0.4 meV/rad
Spin S: 2.5 dimensionless
Fe sublattice moment: 5 muB
Polar oxygen shift (rough): 0.025 nm
In-plane anisotropy (chosen): 0.01 meV/Fe
Tilt anisotropy K (chosen): 40 meV/cell
Strong coupling C (chosen): 120 meV/cell
Weak coupling C (chosen): 24 meV/cell
First polarization turn: 70.53 deg
Second polarization turn: 109.5 deg
Net tilt DM coefficient per Fe: 0.1955 meV
Largest polar DM coefficient per bond: 0.04124 meV
Net polar DM coefficient per Fe: 0.000000 meV
Canting angle: 0.4148 deg
Weak moment: 0.03619 muB/Fe
Weak magnetization: 5.405 kA/m
Initial M (x y z): 0.02955 -0.01478 -0.01478 muB/Fe
After direct reversal M (x y z): 0.02955 -0.01478 -0.01478 muB/Fe
After two-step reversal M (x y z): -0.02955 0.01478 0.01478 muB/Fe
After weakly coupled two-step path M (x y z): 0.02955 -0.01478 -0.01478 muB/Fe
Direct final R dot initial R: 1 dimensionless
Two-step final R dot initial R: -1 dimensionless
Weak-coupling final R dot initial R: 1 dimensionless
Smooth-following threshold C: 80 meV/cell
Peak tilt resistance, 71-degree turn: 16.8 meV/rad
Peak tilt resistance, 109-degree turn: 44.89 meV/rad
Moment overlap for initial L at 0 deg: -1.0000 dimensionless
Moment overlap for initial L at 35 deg: -0.3426 dimensionless
Moment overlap for initial L at 90 deg: 1.0000 dimensionless
Moment turn for three 71-degree steps, no in-plane anisotropy: 120 deg
Soft-length energy W (chosen): 300 meV/cell
Tilt-length variation on soft path: 4.004 percent
Temperature of use: 300 K
Neel temperature (rough): 640 K
Mean-field sublattice moment fraction: 0.9058 dimensionless
Thermally reduced weak moment: 0.03278 muB/Fe
Thermal energy: 25.85 meV
Cycloid period (rough): 62 nm
Anisotropy needed to exclude cycloid walls: 0.05588 meV/Fe
Domain cube edge (chosen): 100 nm
Uniform Neel barrier over thermal energy: 6229 dimensionless
Polarization (rough): 90 uC/cm2
Vertical field (chosen): 0.3 MV/cm
Net field work in first step: 0.0000 meV/cell
Field work in second step: 12.08 meV/cell
Uniform tilt anisotropy barrier on two-step path: 26.67 meV/cell
Breakdown field (rough): 1.5 MV/cm
Applied field over breakdown field: 0.2 dimensionless
verified
```
